# Drift and Stability in Extended-Lagrangian Born-Oppenheimer Dynamics with Incomplete SCF: verification in Python

```python
# Extended-Lagrangian Born-Oppenheimer MD (XL-BOMD) versus extrapolated SCF guesses.
# Incomplete SCF from guess P: D = D* + Gam (P - D*); eigenvalues gamma. Verlet nuclei.
# Mode z = exp(sigma + i theta) per step, D = T(z) D*, b = (h^2/M) df/dD, d = dD*/dR:
#   sigma = Im(b.T d)/(2 sin theta); relative energy drift rate = 2 sigma/h.
# 'ex' m : guess from past outputs, 1-C(z) = (1-1/z)^m, T = (1-Gam)/(1-Gam C): drifts.
# 'xl'   : P+ = 2P - P- + kappa (D-P) + alpha sum c_k P_{n-k}; alpha=0 is reversible,
#          at fixed nuclei P is stable iff 0 < kappa(1-gamma) < 4 + alpha c(-1), real gamma;
#          coupling to moving nuclei can destabilise it inside this window (resonance below).
# Scalar model: h^2 f/M = -b0 x + beta D, D* = x. Real case: H2, RHF/6-31G**, Loewdin basis.
import math
import numpy as np
from numpy.polynomial import chebyshev as ch
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc, m_p, m_e
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True

def extrap_coef(m):
    return [(-1)**(k+1)*math.comb(m, k) for k in range(1, m+1)]

def diss_coef(K):
    th = np.pi*(np.arange(256)+0.5)/256
    S = 2**(K-1)*np.sin(th)*(1-np.cos(th))**(K-2)*(1+np.cos(th))
    c = np.array([2*np.mean(S*np.sin(k*th)) for k in range(1, K+1)])
    assert np.allclose(c, np.rint(c), atol=1e-10)
    c = [int(v) for v in np.rint(c)]
    return [-sum(c)] + c

def alt(c):
    return sum((-1)**k*v for k, v in enumerate(c))

def run(sch, ev, x0, x1, hist, nstep):
    tr = [x0, x1]
    for _ in range(nstep):
        if sch[0] == 'ex':
            D, a = ev(tr[-1], sum(c*p for c, p in zip(sch[1], hist)))
            new = D
        else:
            D, a = ev(tr[-1], hist[0])
            new = 2*hist[0] - hist[1] + sch[1]*(D-hist[0])
            if sch[2]:
                new = new + sch[2]*sum(c*p for c, p in zip(sch[3], hist))
        hist = [new] + hist[:-1]
        tr.append(2*tr[-1] - tr[-2] + a)
    return np.array(tr), hist

def start(sch, Ds):  # converged history, symmetric about a turning point at n = 0
    seq = [Ds[1]] + list(Ds[:6])
    return seq[1:] if sch[0] == 'ex' else seq

def measured_sigma(energy, n0=100, W=500):
    w = np.sin(np.pi*(np.arange(W)+0.5)/W)**4
    return math.log((w@energy[-W:])/(w@energy[n0:n0+W]))/(2*(len(energy)-W-n0))

def formula_sigma(sch, Gam, b, d, ks):
    I = np.eye(len(d)); r = d - Gam@d; th = math.acos(1-ks/2)
    for _ in range(8):
        z = np.exp(1j*th)
        if sch[0] == 'ex':
            C = sum(c*z**-(k+1) for k, c in enumerate(sch[1]))
            Td = np.linalg.solve(I-C*Gam, r+0j)
        else:
            cz = sum(c*z**-k for k, c in enumerate(sch[3]))
            Td = r + Gam@np.linalg.solve((z-2+1/z-sch[2]*cz)*I + sch[1]*(I-Gam), sch[1]*r+0j)
        y = b@(Td-d)
        th = math.acos(1-(ks-y.real)/2)
    return y.imag/(2*math.sin(th))

c3, c5, al3, al5 = diss_coef(3), diss_coef(5), 0.1, 0.02
S = {'m=1': ('ex', extrap_coef(1)), 'm=2': ('ex', extrap_coef(2)), 'm=3': ('ex', extrap_coef(3)),
     'XL': ('xl', 2.0, 0.0, [0]), 'K=3': ('xl', 2+al3*alt(c3)/2, al3, c3),
     'K=5': ('xl', 2+al5*alt(c5)/2, al5, c5)}
for K, c, key in ((3, c3, 'K=3'), (5, c5, 'K=5')):
    mom = lambda j: sum(v*k**j for k, v in enumerate(c))
    assert all(mom(j) == 0 for j in range(1, 2*K-3, 2)) and mom(2*K-3) != 0
    print(f"{key}: c={c} c(-1)={alt(c)} moment{2*K-3}={mom(2*K-3)} alpha={S[key][2]} kappa={S[key][1]:.2f}")

# ---- scalar model: simulated drift against formula and leading laws
b0, beta = 0.05, 0.01
t2 = b0 - beta; th0 = math.acos(1-t2/2)
print(f"model: b0={b0} beta={beta} theta0={th0:.5f} rad/step; sigma per step: simulated formula leading")
xs = [math.cos(k*th0) for k in range(7)]
for g in (0.3, -0.1):
    def ev(x, P):
        D = x + g*(P-x)
        return D, -b0*x + beta*D
    for key, sch in S.items():
        x, _ = run(sch, ev, xs[0], xs[1], start(sch, xs), 1500)
        sm = measured_sigma(x[1:-1]**2 - x[2:]*x[:-2])
        sf = formula_sigma(sch, np.array([[g]]), np.array([beta]), np.array([1.0]), t2)
        if key == 'XL':
            assert abs(sm) < 1e-10 and abs(sf) < 1e-15
            print(f" gamma={g:+.1f} XL  |sigma simulated|={abs(sm):.1e}")
            continue
        if sch[0] == 'ex':
            lead = -beta*g/(2*(1-g))*{'m=1': 1, 'm=2': t2, 'm=3': -t2}[key]
        else:
            K = len(sch[3])-1
            lead = -beta*g*sch[2]*2**(K-1)*(t2/2)**(K-2)/(sch[1]*(1-g))
        assert abs(sm-sf) < 0.02*abs(sf) and abs(sm-lead) < 0.15*abs(lead)
        print(f" gamma={g:+.1f} {key} {sm:+.4e} {sf:+.4e} {lead:+.4e}")

# ---- stability windows of extrapolation
for m, (lo, hi), br in ((1, (-1, 1), 1.5), (2, (-1/3, 1), 1.5), (3, (-1/7, 0.5), 0.9)):
    rho = lambda g: max(abs(np.roots([1]+[-g*c for c in extrap_coef(m)])))-1
    l, u = brentq(rho, -1.5, -0.01), brentq(rho, 0.1, br)
    assert abs(l-lo) < 1e-6 and abs(u-hi) < 1e-6
    print(f"extrapolation m={m}: stable for {l:.4f} < gamma < {u:.4f}")

# ---- auxiliary Verlet: window, with and without dissipation
grid = np.arange(-0.45, 4.5, 0.1)
for ke in grid:
    assert (max(abs(np.roots([1, ke-2, 1]))) < 1+1e-9) == (0 < ke < 4)
for K in (3, 4, 5):
    c = diss_coef(K)
    for fr in (0.02, 0.1, 0.3, 0.6, 0.9):
        al = fr*4/abs(alt(c)); top = 4+al*alt(c)
        for ke in grid:
            if abs(ke-top) < 1e-3:
                continue
            p = np.zeros(K+2); p[:3] = [1, ke-2, 1]; p[1:] -= al*np.array(c)
            assert (max(abs(np.roots(p))) < 1) == (0 < ke < top)
gr, gi, kap = 0.3, 0.02, 2.0
Gm = np.array([[gr, -gi], [gi, gr]]); I2 = np.eye(2)
Mx = np.block([[2*I2+kap*(Gm-I2), -I2], [I2, 0*I2]])
grow = math.log(max(abs(np.linalg.eigvals(Mx))))
phi = math.acos(1-kap*(1-gr)/2); pred = kap*gi/(2*math.sin(phi))
assert abs(grow-pred) < 0.01*pred
print(f"complex gamma={gr}+{gi}i kappa={kap}: phi={phi:.4f} rad, ln|z|={grow:.5f} formula {pred:.5f}")

def coupled_rho(kp, g):  # one-step matrix on (x, x_prev, P, P_prev)
    cols = []
    for x, xp, P, Pp in np.eye(4):
        D = x + g*(P-x)
        cols.append([2*x-xp-b0*x+beta*D, x, 2*P-Pp+kp*(D-P), P])
    return max(abs(np.linalg.eigvals(np.array(cols).T)))
nun = 0
for g in np.linspace(-0.95, 0.95, 20):
    for kp in np.geomspace(0.005, 3.0, 60):
        ke, bp = kp*(1-g), b0-beta*(1-g)
        disc = (ke-bp)**2 + 4*beta*g*ke
        smax = (ke+bp+math.sqrt(abs(disc)))/2
        if abs(disc) < 1e-5 or abs(smax-4) < 1e-4:
            continue
        nun += disc < 0
        assert (coupled_rho(kp, g) < 1+1e-7) == (disc > 0 and smax < 4)
assert nun > 0
g = -0.5; bp = b0-beta*(1-g); s = bp+1j*math.sqrt(-beta*g*bp)
lr = math.log(coupled_rho(bp/(1-g), g))
assert abs(lr-math.log(max(abs(np.roots([1, s-2, 1]))))) < 1e-9 and lr > 0.01
print(f"coupled resonance gamma={g} b'={bp:.4f} kappa={bp/(1-g):.5f}: Im s={s.imag:.5f} ln|z|={lr:.5f}")

# ---- white noise: variance = sum of squared impulse response
def variance(sch, g, N):
    hs = [sch[1]]+[0.0]*6; tot = 0.0
    for _ in range(N):
        tot += hs[0]**2
        hs = [2*hs[0]-hs[1]+sch[1]*(g-1)*hs[0]+sch[2]*sum(c*p for c, p in zip(sch[3], hs))]+hs[:-1]
    return tot
for N in (1000, 2000):
    v, pv = variance(S['XL'], gr, N), kap**2*N/(2*math.sin(phi)**2)
    assert abs(v-pv) < 0.01*pv
    print(f"noise gain XL gamma={gr} N={N}: {v:.1f} formula {pv:.1f}")
z = np.exp(2j*np.pi*np.arange(4096)/4096)
for key in ('K=3', 'K=5'):
    _, kp, al, c = S[key]
    den = z-2+1/z+kp*(1-gr)-al*sum(v*z**(-float(k)) for k, v in enumerate(c))
    v, pv = variance(S[key], gr, 2000), np.mean(kp**2/abs(den)**2)
    assert abs(v-pv) < 1e-8*pv
    print(f"noise gain {key} gamma={gr} saturated: {v:.4f} integral {pv:.4f}")

# ---- H2, RHF/6-31G**
Rc, Rh, nn = 1.4, 0.1, 12
mol_at = lambda R: gto.M(atom=[('H', (0, 0, 0)), ('H', (0, 0, R))], unit='Bohr', basis='6-31g**', verbose=0)
tn = np.cos(np.pi*(np.arange(nn)+0.5)/nn); rows = []
for t in tn:
    mol = mol_at(Rc+Rh*t); nb = mol.nao
    w, U = np.linalg.eigh(mol.intor('int1e_ovlp')); X = (U*w**-0.5)@U.T
    e = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), X, X, X, X, optimize=True)
    hc = X@(mol.intor('int1e_kin')+mol.intor('int1e_nuc'))@X
    rows.append(np.concatenate([hc.ravel(), (2*e-e.transpose(0, 2, 1, 3)).ravel()]))
n2 = nb*nb; L = n2+n2*n2
cf = ch.chebfit(tn, np.array(rows), nn-1)
allc = np.hstack([cf, np.vstack([ch.chebder(cf)/Rh, np.zeros((1, L))])]); ka = np.arange(nn)
def ints(R):
    v = np.cos(ka*math.acos((R-Rc)/Rh))@allc
    return v[:n2], v[n2:L].reshape(n2, n2), v[L:L+n2], v[L+n2:].reshape(n2, n2)
def cycles(I, P, n):
    for _ in range(n):
        c = np.linalg.eigh((I[0]+I[1]@P).reshape(nb, nb))[1][:, 0]
        P = np.outer(c, c).ravel()
    return P
force = lambda I, D, R: -(2*I[2]@D + D@(I[3]@D) - 1/R**2)
def bo(R):
    I = ints(R); D = cycles(I, np.zeros(n2), 60)
    assert abs(cycles(I, D, 1)-D).max() < 1e-12
    return D, 2*I[0]@D + D@(I[1]@D) + 1/R, force(I, D, R)
def rhf(R):
    mf = scf.RHF(mol_at(R)); mf.conv_tol = 1e-12; mf.kernel(); return mf
mf = rhf(1.437); _, E, f = bo(1.437)
assert abs(E-mf.e_tot) < 1e-8 and abs(f+mf.nuc_grad_method().kernel()[1, 2]) < 1e-6
ecf = ch.chebfit(tn, [bo(Rc+Rh*t)[1] for t in tn], nn-1)
Re = brentq(lambda R: bo(R)[2], 1.33, 1.45, xtol=1e-13)
De, Ee, _ = bo(Re); Ie = ints(Re); dl = 1e-3
(Dp, _, fp), (Dm, _, fm) = bo(Re+dl), bo(Re-dl)
kbo = -(fp-fm)/(2*dl); d = (Dp-Dm)/(2*dl); b = -2*(Ie[2]+Ie[3]@De)
kfr = -(force(ints(Re+dl), De, Re+dl)-force(ints(Re-dl), De, Re-dl))/(2*dl)
assert abs(kbo-ch.chebval((Re-Rc)/Rh, ch.chebder(ecf, 2))/Rh**2) < 1e-5
assert b@d > 0 and abs(kfr-kbo-b@d) < 1e-5
Gam = np.zeros((n2, n2))
for j in range(n2):
    u = np.zeros(n2); u[j] = 1e-4; u = u.reshape(nb, nb); u = ((u+u.T)/2).ravel()
    Gam[:, j] = (cycles(Ie, De+u, 1)-cycles(Ie, De-u, 1))/2e-4
mf = rhf(Re); C = mf.mo_coeff
em = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mf.mol.intor('int2e'), C, C, C, C, optimize=True)
sd = (mf.mo_energy[1:]-mf.mo_energy[0])**-0.5
gan = np.linalg.eigvalsh(-sd[:, None]*(3*em[0, 1:, 0, 1:]-em[0, 0, 1:, 1:])*sd[None, :])
gfd = np.linalg.eigvals(Gam); gfd = gfd[np.argsort(-abs(gfd))]
assert abs(gfd.imag).max() < 1e-6 and abs(gfd[nb-1:]).max() < 1e-6
assert abs(np.sort(gfd[:nb-1].real)-gan).max() < 1e-5
mu = m_p/m_e/2; hfs = 0.25; h = hfs*1e-15/pc['atomic unit of time'][0]; hm = h*h/mu
A, hps = 0.01, hfs*1e-3
print(f"H2 RHF/6-31G**: Re={Re:.5f} bohr E={Ee:.8f} Eh nbasis={nb} mu={mu:.3f} m_e")
print(f"k_BO={kbo:.5f} k_frozen={kfr:.5f} b.d={b@d:.5f} Eh/bohr^2")
print(f"harmonic wavenumber={math.sqrt(kbo/mu)*pc['hartree-inverse meter relationship'][0]/100:.1f} cm^-1")
print(f"h={hfs} fs ({h:.4f} au) theta0={math.acos(1-hm*kbo/2):.5f} rad/step beta={hm*(b@d):.5e}")
print("gamma (one cycle):", " ".join(f"{v:.4f}" for v in gan))
lag = b@(Gam@np.linalg.solve(np.eye(n2)-Gam, d))/(b@d)
print(f"weighted lag gamma/(1-gamma)={lag:.5f} steps; leading sigma(m=1)={-hm*(b@d)*lag/2:+.4e}")
def make_ev(n):
    def ev(R, P):
        I = ints(R); D = cycles(I, P, n)
        return D, hm*force(I, D, R)
    return ev
Rs, Ds = [Re+A], []
for k in range(6):
    D, _, f = bo(Rs[-1]); Ds.append(D)
    Rs.append(Rs[0]+hm*f/2 if k == 0 else 2*Rs[-1]-Rs[-2]+hm*f)
E0 = bo(Re+A)[1]-Ee
print(f"amplitude={A} bohr, vibrational energy={E0*1e6:.3f} microEh, 1500 steps")
print("scheme cycles sigma_MD sigma_formula (per step), 2sigma/h (ps^-1), initial drift (microEh/ps)")
res = {}
for key, n in (('m=1', 1), ('m=1', 2), ('m=1', 4), ('m=2', 1), ('m=3', 1), ('XL', 1), ('K=3', 1), ('K=5', 1)):
    R, _ = run(S[key], make_ev(n), Rs[0], Rs[1], start(S[key], Ds), 1500)
    en = 0.5*mu*((R[2:]-R[:-2])/(2*h))**2 + ch.chebval((R[1:-1]-Rc)/Rh, ecf) - Ee
    sm = measured_sigma(en)
    sf = formula_sigma(S[key], np.linalg.matrix_power(Gam, n), hm*b, d, hm*kbo)
    res[key, n] = sm
    if key == 'XL':
        assert abs(sm) < 1e-9
    else:  # K=5 feels overtones strongly (theta^7 law), hence the wider band
        assert abs(sm-sf) < (0.1 if key == 'K=5' else 0.03)*abs(sf) + 2e-11
    print(f" {key} {n} {sm:+.4e} {sf:+.4e} {2*sm/hps:+.4e} {2*sm/hps*E0*1e6:+.4e}")
assert abs(res['m=1', 1]+hm*(b@d)*lag/2) < 0.1*abs(res['m=1', 1])
assert res['m=2', 1]*res['m=3', 1] < 0 < res['m=1', 1]*res['m=2', 1]
N, ev1 = 300, make_ev(1)
R, hs = run(S['XL'], ev1, Rs[0], Rs[1], start(S['XL'], Ds)[:2], N)
Rb, _ = run(S['XL'], ev1, R[-1], R[-2], hs[::-1], N)
miss_xl = Rb[-1]-Rs[0]
R, hs = run(S['m=1'], ev1, Rs[0], Rs[1], [Ds[0]], N)
Rb, _ = run(S['m=1'], ev1, R[-1], R[-2], [ev1(R[-1], hs[0])[0]], N)
miss, pm = Rb[-1]-Rs[0], A*(math.exp(2*N*res['m=1', 1])-1)
assert abs(miss_xl) < 1e-10 and abs(miss-pm) < 0.1*abs(pm) and abs(miss) > 1e4*abs(miss_xl)
print(f"return miss after {N} steps out and back: XL {abs(miss_xl):.1e} bohr")
print(f"return miss m=1: {miss:+.4e} bohr, A(exp(2 sigma N)-1)={pm:+.4e} bohr")
print("ALL CHECKS PASSED")
```

It prints:

```
K=3: c=[-2, 3, 0, -1] c(-1)=-4 moment3=-24 alpha=0.1 kappa=1.80
K=5: c=[-6, 14, -8, -3, 4, -1] c(-1)=-20 moment7=-20160 alpha=0.02 kappa=1.80
model: b0=0.05 beta=0.01 theta0=0.20033 rad/step; sigma per step: simulated formula leading
 gamma=+0.3 m=1 -2.0994e-03 -2.0914e-03 -2.1429e-03
 gamma=+0.3 m=2 -8.7905e-05 -8.8278e-05 -8.5714e-05
 gamma=+0.3 m=3 +8.2391e-05 +8.2432e-05 +8.5714e-05
 gamma=+0.3 XL  |sigma simulated|=3.0e-17
 gamma=+0.3 K=3 -2.0362e-05 -2.0429e-05 -1.9048e-05
 gamma=+0.3 K=5 -6.3938e-09 -6.4111e-09 -6.0952e-09
 gamma=-0.1 m=1 +4.5588e-04 +4.5605e-04 +4.5455e-04
 gamma=-0.1 m=2 +1.8085e-05 +1.8069e-05 +1.8182e-05
 gamma=-0.1 m=3 -1.7450e-05 -1.7448e-05 -1.8182e-05
 gamma=-0.1 XL  |sigma simulated|=2.1e-18
 gamma=-0.1 K=3 +4.2224e-06 +4.2195e-06 +4.0404e-06
 gamma=-0.1 K=5 +1.3397e-09 +1.3390e-09 +1.2929e-09
extrapolation m=1: stable for -1.0000 < gamma < 1.0000
extrapolation m=2: stable for -0.3333 < gamma < 1.0000
extrapolation m=3: stable for -0.1429 < gamma < 0.5000
complex gamma=0.3+0.02i kappa=2.0: phi=1.2661 rad, ln|z|=0.02096 formula 0.02097
coupled resonance gamma=-0.5 b'=0.0350 kappa=0.02333: Im s=0.01323 ln|z|=0.03492
noise gain XL gamma=0.3 N=1000: 2197.8 formula 2197.8
noise gain XL gamma=0.3 N=2000: 4395.6 formula 4395.6
noise gain K=3 gamma=0.3 saturated: 6.7504 integral 6.7504
noise gain K=5 gamma=0.3 saturated: 21.6082 integral 21.6082
H2 RHF/6-31G**: Re=1.38436 bohr E=-1.13133359 Eh nbasis=10 mu=918.076 m_e
k_BO=0.40970 k_frozen=0.58212 b.d=0.17242 Eh/bohr^2
harmonic wavenumber=4636.4 cm^-1
h=0.25 fs (10.3353 au) theta0=0.21877 rad/step beta=2.00611e-02
gamma (one cycle): 0.0939 0.1128 0.1158 0.1281 0.1281 0.1341 0.1341 0.1572 0.2749
weighted lag gamma/(1-gamma)=0.16259 steps; leading sigma(m=1)=-1.6308e-03
amplitude=0.01 bohr, vibrational energy=20.258 microEh, 1500 steps
scheme cycles sigma_MD sigma_formula (per step), 2sigma/h (ps^-1), initial drift (microEh/ps)
 m=1 1 -1.6192e-03 -1.6157e-03 -1.2953e+01 -2.6241e+02
 m=1 2 -2.0322e-04 -2.0318e-04 -1.6258e+00 -3.2934e+01
 m=1 4 -4.2665e-06 -4.2667e-06 -3.4132e-02 -6.9145e-01
 m=2 1 -7.8468e-05 -7.8708e-05 -6.2774e-01 -1.2717e+01
 m=3 1 +7.4072e-05 +7.4101e-05 +5.9257e-01 +1.2004e+01
 XL 1 +1.3380e-13 +1.1042e-19 +1.0704e-09 +2.1685e-08
 K=3 1 -1.8421e-05 -1.8464e-05 -1.4737e-01 -2.9854e+00
 K=5 1 -8.2708e-09 -8.2430e-09 -6.6166e-05 -1.3404e-03
return miss after 300 steps out and back: XL 0.0e+00 bohr
return miss m=1: -6.2430e-03 bohr, A(exp(2 sigma N)-1)=-6.2148e-03 bohr
ALL CHECKS PASSED
```
